# Why the photoelectron final state has incoming waves, and when it matters: verification in Python

```python
# Result under test (Hartree atomic units). For a source S=(eps.r)phi_i and real local V,
# the photoelectron amplitude is A-(k;S)=<psi-_k|S> (incoming-wave state). The outgoing-wave
# state gives A+(k;S)=conj(A-(-k;conj S)): phase shifts are conjugated, i^l is not.
# cos-type observables (beta) are unchanged; sin-type observables and delays change sign.
# Symbols: k momentum, sigma_l Coulomb phase, F_l regular radial function of unit amplitude,
# D_l=int F_l s dr, c_l=lim w_l exp(-i(kr+ln(2kr)/k)) for the driven wave (E-H_l+i0)w_l=s,
# delta p-wave phase shift of a spherical well, g(E)=exp(-T^2(E-Ec)^2/2) pulse spectrum.
import numpy as np, mpmath as mp
from numpy.polynomial.legendre import leggauss
from scipy.special import loggamma, eval_legendre, spherical_jn, spherical_yn
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.constants import physical_constants as pc
eV = pc['Hartree energy in eV'][0]; asec = pc['atomic unit of time'][0]*1e18
def gl(n, a, b):
    x, w = leggauss(n); return a + (b-a)*(x+1)/2, w*(b-a)/2

# ---------- hydrogen n=2 ----------
omega = 0.25; k = np.sqrt(2*(omega-0.125)); eta = -1/k
sigma = lambda l: loggamma(l+1+1j*eta).imag
F = lambda l, rho: float(mp.re(mp.coulombf(l, eta, rho)))
r0, cg = 3.0, 0.3   # partial-wave sums against the closed parabolic forms
for s in (1, -1):
    closed = complex((2*mp.pi)**-1.5*mp.exp(-mp.pi*eta/2)*mp.gamma(1+s*1j*eta)*mp.exp(1j*k*r0*cg)
                     * mp.hyp1f1(-s*1j*eta, 1, s*1j*k*r0*(1-s*cg)))
    series = sum(np.sqrt(2/np.pi)/k*1j**l*np.exp(s*1j*sigma(l))*F(l, k*r0)/r0
                 * (2*l+1)/(4*np.pi)*eval_legendre(l, cg) for l in range(22))
    assert abs(closed-series) < 1e-9*abs(closed)
u2s = lambda r: r*(1-r/2)*np.exp(-r/2)/np.sqrt(2)
u2p = lambda r: r**2*np.exp(-r/2)/(2*np.sqrt(6))
src = {0: lambda r: r*u2p(r), 1: lambda r: r*u2s(r), 2: lambda r: r*u2p(r)}
rq, wq = gl(100, 0, 70)
D = [np.sum(wq*src[l](rq)*np.array([F(l, k*r) for r in rq])) for l in range(3)]
sg = [sigma(l) for l in range(3)]

def driven(l, kk, h=0.01, R0=810.0):
    x = h*np.arange(89002)
    r = x + 0.005j*np.clip(x-R0, 0, None)**2     # exterior complex scaling absorbs the wave
    hm, hp, ri = r[1:-1]-r[:-2], r[2:]-r[1:-1], r[1:-1]
    ab = np.zeros((3, ri.size), complex)
    ab[0, 1:] = (1/(hp*(hm+hp)))[:-1]; ab[2, :-1] = (1/(hm*(hm+hp)))[1:]
    ab[1] = -1/(hm*hp) + kk**2/2 - l*(l+1)/(2*ri**2) + 1/ri
    w = solve_banded((1, 1), ab, src[l](ri))
    f = [w[round(R/h)-1]*np.exp(-1j*(kk*R+np.log(2*kk*R)/kk)) for R in (200., 400., 800.)]
    return (8*f[2]-6*f[1]+f[0])/3                # removes 1/r and 1/r^2 terms
c_num = [driven(l, k) for l in range(3)]
c_in = [-2/k*(-1j)**l*np.exp(1j*sg[l])*D[l] for l in range(3)]
c_out = [-2/k*(-1j)**l*np.exp(-1j*sg[l])*D[l] for l in range(3)]
for l in range(3):   # tolerance: grid dispersion accumulates about 7e-4 rad
    assert abs(c_num[l]-c_in[l]) < 2e-3*abs(c_in[l])
assert max(abs(c_num[l]/c_out[l]-1) for l in range(3)) > 0.3

ct, wt = leggauss(12); ph = 2*np.pi*np.arange(16)/16; st = np.sqrt(1-ct**2)
N = np.array([np.outer(st, np.cos(ph)).ravel(), np.outer(st, np.sin(ph)).ravel(), np.repeat(ct, 16)]).T
W = np.repeat(wt, 16)*2*np.pi/16
proj = lambda l, gfun, dirs: (2*l+1)/(4*np.pi)*eval_legendre(l, dirs@N.T)@(W*gfun)
Y1 = {1: -np.sqrt(3/(8*np.pi))*(N[:, 0]+1j*N[:, 1]), 0: np.sqrt(3/(4*np.pi))*N[:, 2],
      -1: np.sqrt(3/(8*np.pi))*(N[:, 0]-1j*N[:, 1])}
assert np.allclose(proj(0, N[:, 0]*Y1[1], N)+proj(2, N[:, 0]*Y1[1], N), N[:, 0]*Y1[1])
amp_p = lambda c, gfun, dirs: c[0]*proj(0, gfun, dirs)+c[2]*proj(2, gfun, dirs)
def beta_of(c):
    I = sum(abs(amp_p(c, N[:, 2]*Y1[m], N))**2 for m in Y1)
    return 5*np.sum(W*I*eval_legendre(2, N[:, 2]))/np.sum(W*I)
def plane_of(c, m):
    I = abs(amp_p(c, N[:, 0]*Y1[m], np.array([np.cos(ph), np.sin(ph), 0*ph]).T))**2
    return np.degrees(np.arctan2(I@np.sin(2*ph), I@np.cos(2*ph))/2), I[2]/I[14]
def asym_of(c):
    d = np.array([[0, 0, 1.], [0, 0, -1.]])
    I = abs(amp_p(c, N[:, 2]*Y1[0], d)+c[1]*proj(1, N[:, 2]/np.sqrt(4*np.pi), d))**2
    return (I[0]-I[1])/(I[0]+I[1])
D0, D1, D2 = D; Dl = -np.arctan(1/k)-np.arctan(1/(2*k))
beta = (2*D2**2-4*D0*D2*np.cos(Dl))/(D0**2+2*D2**2)
I0 = D2**2+(4*D0**2+D2**2-4*D0*D2*np.cos(Dl))/9
Cc, Cs = 2/3*(D2**2-2*D0*D2*np.cos(Dl)), 4/3*D0*D2*np.sin(Dl)
tilt, ratio = np.degrees(np.arctan2(Cs, Cc)/2), (I0+Cs)/(I0-Cs)
asym = 2/np.sqrt(3)*D1*(D0*np.sin(sg[1]-sg[0])+2*D2*np.sin(sg[2]-sg[1])) \
    / (D1**2+(D0**2+4*D2**2-4*D0*D2*np.cos(Dl))/3)
assert abs(beta_of(c_num)-beta) < 1e-3 and abs(beta_of(c_out)-beta_of(c_num)) < 1e-3
assert abs(plane_of(c_num, 1)[0]-tilt) < 0.05 and abs(plane_of(c_num, 1)[1]/ratio-1) < 2e-3
assert abs(tilt) > 2 and abs(plane_of(c_out, 1)[0]+plane_of(c_num, 1)[0]) < 0.05
assert abs(plane_of(c_out, 1)[0]-plane_of(c_num, -1)[0]) < 0.05
assert abs(asym_of(c_num)-asym) < 2e-3 and abs(asym) > 0.1
assert abs(asym_of(c_out)+asym_of(c_num)) < 2e-3
dk = 0.005; rat = lambda kk: driven(2, kk)/driven(0, kk)
tau_num = np.angle(rat(k+dk)/rat(k-dk))/(2*dk*k)
tau_ds = (1/(1+k*k)+2/(1+4*k*k))/k
assert abs(tau_num-tau_ds) < 1e-2*tau_ds
print(f"H n=2: omega = {omega:.3f} Ha = {omega*eV:.3f} eV, k = {k:.3f} 1/bohr, E = {k*k/2:.3f} Ha")
print("sigma_0,1,2 = %.5f %.5f %.5f rad" % tuple(sg))
print(f"sigma1-sigma0, sigma2-sigma1 = {sg[1]-sg[0]:.5f} {sg[2]-sg[1]:.5f} rad")
print(f"Delta = {Dl:.5f} rad, cos = {np.cos(Dl):.5f}, sin = {np.sin(Dl):.5f}")
print(f"D0(2p), D1(2s), D2(2p) = {D0:.5f} {D1:.5f} {D2:.5f} bohr^1.5")
for l in range(3):
    print(f"c_{l} driven {c_num[l]:.3f}, psi- {c_in[l]:.3f}, psi+ {c_out[l]:.3f} a.u.")
print(f"beta: psi- {beta:.4f}, driven {beta_of(c_num):.4f}, psi+ {beta_of(c_out):.4f}")
print(f"plane I0, cos2phi, sin2phi terms = {I0:.4f} {Cc:.4f} {Cs:.4f} bohr^3")
print(f"tilt m=+1: psi- {tilt:.2f}, driven {plane_of(c_num,1)[0]:.2f}, psi+ {plane_of(c_out,1)[0]:.2f} deg")
print(f"tilt m=-1: driven {plane_of(c_num,-1)[0]:.2f} deg")
print(f"I(45)/I(-45): psi- {ratio:.4f}, driven {plane_of(c_num,1)[1]:.4f}, psi+ {plane_of(c_out,1)[1]:.4f}")
print(f"<z> of (2s+2p0)/sqrt2 = {np.sum(wq*u2s(rq)*rq*u2p(rq))/np.sqrt(3):.4f} bohr")
print(f"z asymmetry: psi- {asym:.4f}, driven {asym_of(c_num):.4f}, psi+ {asym_of(c_out):.4f}")
print(f"d-s delay: psi- {tau_ds:.3f}, driven {tau_num:.3f}, psi+ {-tau_ds:.3f} a.u.; psi- {tau_ds*asec:.1f} as")

# ---------- spherical well, s -> p delay ----------
V0, a, Ec, T = 1.1, 2.0, 0.05, 60.0
q = brentq(lambda q: q/np.tan(q*a)+np.sqrt(2*V0-q*q), np.pi/(2*a), np.sqrt(2*V0)-1e-9)
kap = np.sqrt(2*V0-q*q)
nrm = 1/np.sqrt(a/2-np.sin(2*q*a)/(4*q)+np.sin(q*a)**2/(2*kap))
u0 = lambda r: nrm*np.where(r < a, np.sin(q*r), np.sin(q*a)*np.exp(-kap*(r-a)))
jh = lambda x: x*spherical_jn(1, x); nh = lambda x: x*spherical_yn(1, x)
jp = lambda x: spherical_jn(1, x)+x*spherical_jn(1, x, True)
npr = lambda x: spherical_yn(1, x)+x*spherical_yn(1, x, True)
def match(p):   # returns exp(i delta)/(inner amplitude)
    K = np.sqrt(p*p+2*V0); f, gg = jh(K*a), K/p*jp(K*a)
    return f*npr(p*a)-gg*nh(p*a)+1j*(f*jp(p*a)-gg*jh(p*a))
ddk = lambda p: np.angle(match(p+1e-5)/match(p-1e-5))/2e-5
ri, wi = gl(40, 0, a); ro, wo = gl(120, a, a+40)
def Dwell(p):
    m = match(p)
    return (np.sum(wi*jh(np.sqrt(p*p+2*V0)*ri)*ri*u0(ri))
            + np.sum(wo*(m.real*jh(p*ro)-m.imag*nh(p*ro))*ro*u0(ro)))/abs(m)
kq, wk = gl(120, 0.01, 0.55)
wgt = wk*np.exp(-T*T*(kq**2/2-Ec)**2)*np.array([Dwell(p) for p in kq])**2
X, kbar = wgt@ddk(kq)/wgt.sum(), wgt@kq/wgt.sum()
h = 0.025; r = h*np.arange(1, 24000); V = np.where(r < a, -V0, 0.0); V[round(a/h)-1] = -V0/2
En, U = eigh_tridiagonal(1/h**2+1/r**2+V, np.full(r.size-1, -0.5/h**2), select='v', select_range=(0, 0.15))
cn = np.exp(-T*T*(En-Ec)**2/2)*(U.T@(r*u0(r)))
ts = np.array([500., 700., 900.]); rm = []
for t in ts:
    dens = (U@(cn*np.cos(En*t)))**2+(U@(cn*np.sin(En*t)))**2; rm.append(dens@r/dens.sum())
icpt, vel, _ = np.linalg.solve(np.array([ts**0, ts, 1/ts]).T, np.array(rm))
assert abs(icpt+X) < 1e-2*X and abs(vel-kbar) < 1e-3*kbar and -icpt > a
kc = np.sqrt(2*Ec)
print(f"well: V0 = {V0} Ha, a = {a} bohr, Ec = {Ec} Ha, T = {T} a.u.")
print(f"E_s = {-kap**2/2:.5f} Ha, carrier omega = {Ec+kap**2/2:.5f} Ha, kc = {kc:.5f} 1/bohr")
print(f"delta(kc) = {np.angle(match(kc)):.4f} rad, ddelta/dk = {ddk(kc):.3f} bohr, D = {Dwell(kc):.4f} bohr^1.5")
print(f"tau(Ec) = {ddk(kc)/kc:.2f} a.u. = {ddk(kc)/kc*asec:.0f} as")
print("<r> at t = 500, 700, 900 a.u.: %.3f %.3f %.3f bohr" % tuple(rm))
print(f"<k> = {kbar:.5f}, propagated velocity = {vel:.5f} a.u.")
print(f"intercept: psi- {-X:.3f}, propagated {icpt:.3f}, psi+ {X:.3f} bohr")
print(f"mean delay: psi- {X/kbar:.2f}, propagated {-icpt/vel:.2f}, psi+ {-X/kbar:.2f} a.u.")
print(f"mean delay psi- = {X/kbar*asec:.0f} as")

# ---------- asymmetric 1D double well ----------
V1 = lambda x: -3.0*np.exp(-((x-1)/0.5)**2)-1.5*np.exp(-((x+1)/0.5)**2)
h = 0.04; x = h*np.arange(-6750, 6751); dg = 1/h**2+V1(x); od = np.full(x.size-1, -0.5/h**2)
Eg, g0 = eigh_tridiagonal(dg, od, select='i', select_range=(0, 0))
g0 = g0[:, 0]/np.sqrt(h); g0 *= np.sign(g0.sum()); S = x*g0
En, U = eigh_tridiagonal(dg, od, select='v', select_range=(0.1, 0.95))
E1, T1, t1 = 0.5, 15.0, 150.0; gsp = lambda E: np.exp(-T1**2*(E-E1)**2/2)
cn = gsp(En)*(U.T@S); psi = U@(cn*np.cos(En*t1))-1j*(U@(cn*np.sin(En*t1)))
def A_time(p):   # late-time momentum amplitude with the free lattice evolution removed
    e = (1-np.cos(p*h))/h**2
    return h/np.sqrt(2*np.pi)*np.sum(psi*np.exp(-1j*p*x))*np.exp(1j*e*t1)/gsp(e)
msk = abs(x) < 15
def A_state(p, s):  # s=+1 outgoing, s=-1 incoming; exp(ipx) alone on the side s*sign(p)
    xs, Ss = x[msk], S[msk]
    if s*p > 0: xs, Ss = xs[::-1], Ss[::-1]
    y0 = np.exp(1j*p*xs[0])*np.array([1, 1j*p])
    y = solve_ivp(lambda z, y: [y[1], (2*V1(z)-p*p)*y[0]], (xs[0], xs[-1]), y0, t_eval=xs,
                  method='DOP853', rtol=1e-9, atol=1e-11, max_step=0.1).y
    co = (y[0, -1]+y[1, -1]/(1j*p))/2*np.exp(-1j*p*xs[-1])
    return h*np.sum(np.conj(y[0]/co)*Ss)/np.sqrt(2*np.pi)
print("1D: V = -3 exp(-((x-1)/0.5)^2) - 1.5 exp(-((x+1)/0.5)^2) Ha")
print(f"E_ground = {Eg[0]:.4f} Ha, Ec = {E1} Ha, T = {T1} a.u., t = {t1} a.u.")
dev, asy = [], []; fb = lambda u, v: (abs(u)**2-abs(v)**2)/(abs(u)**2+abs(v)**2)
for p in (0.85, 1.0, 1.15):
    At = {s: A_time(s*p) for s in (1, -1)}
    Am = {s: A_state(s*p, -1) for s in (1, -1)}; Ap = {s: A_state(s*p, 1) for s in (1, -1)}
    sc = max(abs(At[1]), abs(At[-1]))
    for s in (1, -1):   # tolerance: second-order grid error inside the wells
        assert abs(At[s]-Am[s]) < 1e-2*sc and abs(Ap[s]-np.conj(At[-s])) < 1e-2*sc
        dev.append(abs(Ap[s]-At[s])/sc)
    asy.append(abs(fb(At[1], At[-1])))
    print(f"k = {p}: A(+k) time {At[1]:.4f}, psi- {Am[1]:.4f}, psi+ {Ap[1]:.4f} a.u.")
    print(f"k = {p}: A(-k) time {At[-1]:.4f}, psi- {Am[-1]:.4f}, psi+ {Ap[-1]:.4f} a.u.")
    print(f"k = {p}: asymmetry time {fb(At[1],At[-1]):.3f}, psi- {fb(Am[1],Am[-1]):.3f}, psi+ {fb(Ap[1],Ap[-1]):.3f}")
assert max(dev) > 0.1 and max(asy) > 0.05
print("success")
```

Output:

```
H n=2: omega = 0.250 Ha = 6.803 eV, k = 0.500 1/bohr, E = 0.125 Ha
sigma_0,1,2 = -0.12965 -1.23680 -2.02219 rad
sigma1-sigma0, sigma2-sigma1 = -1.10715 -0.78540 rad
Delta = -1.89255 rad, cos = -0.31623, sin = -0.94868
D0(2p), D1(2s), D2(2p) = 0.50032 1.93771 1.58214 bohr^1.5
c_0 driven -1.985+0.257j, psi- -1.984+0.259j, psi+ -1.984-0.259j a.u.
c_1 driven 7.320+2.547j, psi- 7.323+2.541j, psi+ -7.323+2.541j a.u.
c_2 driven -2.756-5.697j, psi- -2.761-5.695j, psi+ -2.761+5.695j a.u.
beta: psi- 1.1429, driven 1.1429, psi+ 1.1429
plane I0, cos2phi, sin2phi terms = 3.0038 2.0025 -1.0013 bohr^3
tilt m=+1: psi- -13.28, driven -13.28, psi+ 13.28 deg
tilt m=-1: driven 13.28 deg
I(45)/I(-45): psi- 0.5000, driven 0.5000, psi+ 2.0000
<z> of (2s+2p0)/sqrt2 = -3.0000 bohr
z asymmetry: psi- -0.8000, driven -0.8000, psi+ 0.8000
d-s delay: psi- 3.600, driven 3.600, psi+ -3.600 a.u.; psi- 87.1 as
well: V0 = 1.1 Ha, a = 2.0 bohr, Ec = 0.05 Ha, T = 60.0 a.u.
E_s = -0.45581 Ha, carrier omega = 0.50581 Ha, kc = 0.31623 1/bohr
delta(kc) = 1.3213 rad, ddelta/dk = 13.844 bohr, D = 4.9054 bohr^1.5
tau(Ec) = 43.78 a.u. = 1059 as
<r> at t = 500, 700, 900 a.u.: 145.108 207.923 270.749 bohr
<k> = 0.31421, propagated velocity = 0.31420 a.u.
intercept: psi- -12.063, propagated -12.079, psi+ 12.063 bohr
mean delay: psi- 38.39, propagated 38.45, psi+ -38.39 a.u.
mean delay psi- = 929 as
1D: V = -3 exp(-((x-1)/0.5)^2) - 1.5 exp(-((x+1)/0.5)^2) Ha
E_ground = -1.2948 Ha, Ec = 0.5 Ha, T = 15.0 a.u., t = 150.0 a.u.
k = 0.85: A(+k) time -0.2172-0.2043j, psi- -0.2171-0.2041j, psi+ -0.1182+0.1346j a.u.
k = 0.85: A(-k) time -0.1181-0.1346j, psi- -0.1182-0.1346j, psi+ -0.2171+0.2041j a.u.
k = 0.85: asymmetry time 0.470, psi- 0.469, psi+ -0.469
k = 1.0: A(+k) time -0.2439-0.1960j, psi- -0.2439-0.1958j, psi+ -0.1239+0.1442j a.u.
k = 1.0: A(-k) time -0.1237-0.1443j, psi- -0.1239-0.1442j, psi+ -0.2439+0.1958j a.u.
k = 1.0: asymmetry time 0.461, psi- 0.460, psi+ -0.460
k = 1.15: A(+k) time -0.2506-0.1811j, psi- -0.2506-0.1809j, psi+ -0.1177+0.1553j a.u.
k = 1.15: A(-k) time -0.1175-0.1555j, psi- -0.1177-0.1553j, psi+ -0.2506+0.1809j a.u.
k = 1.15: asymmetry time 0.431, psi- 0.431, psi+ -0.431
success
```
